# Thermal width of the size distribution of strained islands: a program that tests the result

```python
# Equilibrium size distribution of strained islands.
# Result under test: for islands of N atoms with free energy F(N), whose energy
# per atom F/N is lowest at N0, a fixed number of islands sharing atoms at mean
# size N0 has a nearly Gaussian size distribution of variance
#     sigma^2 = kT / F''(N0) = 4 N0^2 kT / W ,
# so sigma grows as sqrt(T) as long as F itself does not change with temperature.
# If the number of islands is free and the coverage is fixed, the peak lies below
# N0 and, for the same constant F, sqrt(T) is only the low-T limit.
# All exponents of T below are for constant F. Rim entropy and the softening of
# the elastic moduli make F depend on T and can change these exponents strongly.
# Symbols: R radius, a rim width, beta rim energy per length, tau film force per
# length, Lam = (1-nu^2) tau^2/E, W = 2 Lam R0 energy gain of the optimal island.
# Energies in eV, lengths in angstrom, temperatures in K.
import numpy as np
import sympy as sp
from scipy import constants
from scipy.optimize import brentq, minimize_scalar
from scipy.special import j0, j1, lambertw, logsumexp

kB = constants.k / constants.e

# ---------- half-space response to a tangential force wave f cos(kx) ----------
x, z = sp.symbols("x z", real=True)
k, G, nu_s, f = sp.symbols("k G nu f", positive=True)
A, B, C, D = sp.symbols("A B C D")
ux = (A + B * z) * sp.exp(-k * z) * sp.cos(k * x)
uz = (C + D * z) * sp.exp(-k * z) * sp.sin(k * x)
lame = 2 * G * nu_s / (1 - 2 * nu_s)
div = sp.diff(ux, x) + sp.diff(uz, z)
sxx = lame * div + 2 * G * sp.diff(ux, x)
szz = lame * div + 2 * G * sp.diff(uz, z)
sxz = G * (sp.diff(ux, z) + sp.diff(uz, x))
bal_x = sp.expand((sp.diff(sxx, x) + sp.diff(sxz, z)) * sp.exp(k * z))
bal_z = sp.expand((sp.diff(sxz, x) + sp.diff(szz, z)) * sp.exp(k * z))
bal_x = sp.expand(bal_x.subs(x, 0))
bal_z = sp.expand(bal_z.subs(x, sp.pi / (2 * k)))
conditions = [bal_x.coeff(z, 0), bal_x.coeff(z, 1),
              bal_z.coeff(z, 0), bal_z.coeff(z, 1),
              sxz.subs(z, 0).subs(x, 0) + f,
              szz.subs(z, 0).subs(x, sp.pi / (2 * k))]
solution = sp.solve(conditions, [A, B, C, D], dict=True)[0]
young = 2 * G * (1 + nu_s)
assert sp.simplify(solution[A] - 2 * (1 - nu_s**2) * f / (young * k)) == 0

# ---------- example parameters (rough, InAs platelets on GaAs(001)) ----------
biaxial, misfit, height = 0.50, 0.07, 6.0
E_sub, nu = 0.53, 0.31
a, beta = 6.0, 0.06
layers, site_area = 2, 16.0
T, coverage = 750.0, 0.02
kT = kB * T


def optimum(strain, modulus, rim_energy):
    """Elastic length energy Lam and optimal radius from the closed formula."""
    lam = (1 - nu**2) * (biaxial * strain * height)**2 / modulus
    return lam, a / 8 * np.exp(3 + np.pi * rim_energy / lam)


tau = biaxial * misfit * height
Lam, R0 = optimum(misfit, E_sub, beta)
W = 2 * Lam * R0
atoms_per_area = layers / site_area
N0 = np.pi * R0**2 * atoms_per_area

# ---------- island energy by direct quadrature of the elastic integral ----------
dx = 0.02
grid = np.arange(0, 3000, dx)
j1_squared = j1(grid)**2


def energy_direct(N):
    R = np.sqrt(N / (np.pi * atoms_per_area))
    integral = np.sum(j1_squared * np.exp(-grid * a / R)) * dx
    return 2 * np.pi * R * beta - 2 * np.pi * Lam * R * integral


search = minimize_scalar(lambda N: energy_direct(N) / N * N0 / W,
                         bounds=(0.3 * N0, 3 * N0), method="bounded",
                         options={"xatol": 1e-3})
N0_direct = search.x
step = 0.02 * N0_direct
pts = [N0_direct - step, N0_direct, N0_direct + step]
F3 = [energy_direct(N) for N in pts]
curv_direct = (F3[0] - 2 * F3[1] + F3[2]) / step**2
e3 = [F / N for F, N in zip(F3, pts)]
curv_per_atom = (e3[0] - 2 * e3[1] + e3[2]) / step**2
curv = W / (4 * N0**2)
assert abs(N0_direct / N0 - 1) < 0.01       # formula drops terms of order (a/R)^2
assert abs(-F3[1] / W - 1) < 0.01
assert abs(curv_direct / curv - 1) < 0.02
assert abs(N0_direct * curv_per_atom / curv_direct - 1) < 0.02

# ---------- closed-form energy on all integer sizes ----------
sizes = np.arange(1, int(4 * N0))
n_rel = sizes / N0
F = -W * np.sqrt(n_rel) * (1 + 0.5 * np.log(n_rel))
inflection = int(N0 * np.exp(-2))


def sigma_formula(n, temperature):
    """Gaussian width for a peak at N = n N0."""
    return (2 * N0 * np.sqrt(kB * temperature / W) * n**0.75
            / np.sqrt(1 + 0.5 * np.log(n)))


def fixed_number(temperature, n_mean=1.0, islands=400):
    """Exact one-island distribution when `islands` islands share a fixed number
    of atoms. The tilt is the chemical potential at the mean size. It
    cancels in the weights but sets the barrier and the cutoff at its top."""
    mean = int(round(n_mean * N0))
    tilt = -W / N0 * (1 + 0.25 * np.log(n_mean)) / np.sqrt(n_mean)
    logw = (tilt * sizes - F) / (kB * temperature)
    top = int(np.argmin(logw[:inflection]))
    local_peak = np.max(logw[inflection:])
    barrier = (local_peak - logw[top]) * kB * temperature
    w = np.exp(logw - local_peak)
    w[:top] = 0.0
    w /= w.sum()
    length = 2**18
    padded = np.zeros(length)
    padded[sizes] = w
    others = np.fft.irfft(np.fft.rfft(padded)**(islands - 1), length)
    p = w * others[(islands * mean - sizes) % length]
    p /= p.sum()
    m = np.sum(p * sizes)
    s = np.sqrt(np.sum(p * (sizes - m)**2))
    skew = np.sum(p * (sizes - m)**3) / s**3
    return p, m, s, skew, barrier


p, mean_A, sig_A, skew_A, barrier_A = fixed_number(T)
sig0 = sigma_formula(1.0, T)
gauss = np.exp(-(sizes - N0)**2 / (2 * sig0**2)) / (np.sqrt(2 * np.pi) * sig0)
shape_error = np.max(np.abs(p - gauss)) / np.max(gauss)
T_low, T_high = 650.0, 850.0
sig_low, sig_high = fixed_number(T_low)[2], fixed_number(T_high)[2]
exponent_A = np.log(sig_high / sig_low) / np.log(T_high / T_low)
sig_small = fixed_number(T, 0.7)[2]
assert abs(mean_A / N0 - 1) < 1e-3
assert abs(sig_A / sig0 - 1) < 0.01
assert abs(skew_A / (2 * np.sqrt(kT / W)) - 1) < 0.06   # next order in kT/W
assert shape_error < 0.04
assert abs(exponent_A - 0.5) < 0.01
assert abs(sig_small / sigma_formula(0.7, T) - 1) < 0.02


# ---------- island number free, coverage fixed ----------
def free_number(temperature):
    """Explicit sum over sizes beyond the barrier at the given coverage."""
    thermal = kB * temperature

    def log_density(mu):
        g = (mu * sizes - F) / thermal
        top = int(np.argmin(g[:inflection]))
        return g[top:], sizes[top:]

    def mismatch(mu):
        g, N = log_density(mu)
        return logsumexp(g + np.log(N)) - np.log(coverage)

    mu = brentq(mismatch, -1.35 * W / N0, -W / N0, xtol=1e-16, rtol=1e-13)
    g, N = log_density(mu)
    q = np.exp(g - logsumexp(g))
    m = np.sum(q * N)
    return N[np.argmax(g)], np.sqrt(np.sum(q * (N - m)**2)), np.max(g)


def free_number_formula(temperature):
    """Peak and width from the Lambert-function solution, made self-consistent."""
    log_c = -20.0
    for _ in range(200):
        y = 4 * kB * temperature * abs(log_c) / W
        n = np.exp(2 * np.real(lambertw(-y / 2)))
        s = sigma_formula(n, temperature)
        log_c = np.log(coverage / (n * N0 * np.sqrt(2 * np.pi) * s))
    return n, s, log_c, y


def free_exponent(temperature):
    lo, hi = 0.95 * temperature, 1.05 * temperature
    return np.log(free_number(hi)[1] / free_number(lo)[1]) / np.log(hi / lo)


peak_B, sig_B, logc_B = free_number(T)
n_B, sigB_formula, logc_formula, y_B = free_number_formula(T)
exponent_B = free_exponent(T)
T_cold = 75.0
peak_cold = free_number(T_cold)[0]
y_cold = free_number_formula(T_cold)[3]
exponent_cold = free_exponent(T_cold)
assert abs(peak_B / (n_B * N0) - 1) < 0.01
assert abs(sig_B / sigB_formula - 1) < 0.03
assert abs(logc_B - logc_formula) < 0.1
assert abs(peak_cold / N0 - (1 - y_cold)) < 0.002
assert abs(exponent_cold - (0.5 - y_cold / 2)) < 0.003
assert exponent_B < exponent_cold < 0.5
cost = F - sizes * np.gradient(F, sizes)
assert abs(np.max(cost[100:]) / (W / (2 * np.e)) - 1) < 1e-3
T_limit = W / (2 * np.e * kB * abs(logc_B))

# ---------- neglected effects ----------
# repulsion of two discs: direct integral against the far-field law
ratio = 8.0
pair_direct = -4 * np.pi * Lam * R0 * dx * np.sum(
    j1_squared * j0(grid * ratio) * np.exp(-grid * a / R0))
area = np.pi * R0**2
pair_law = Lam * area**2 / (np.pi * (ratio * R0)**3) * (1 + 9 / (4 * ratio**2))
assert abs(pair_direct / pair_law - 1) < 0.01
half = 300
ii, jj = np.meshgrid(np.arange(-half, half + 1), np.arange(-half, half + 1))
r2 = (ii**2 + jj**2).astype(float)
lattice_sum = np.sum(r2[r2 > 0]**-1.5) + 4 * np.sqrt(2) / (half + 0.5)
spacing = np.sqrt(area / (coverage / layers))
repulsion = Lam * area**2 * lattice_sum / (np.pi * spacing**3)
size_shift = sig0**2 * repulsion / (N0 * kT)
# rim entropy from kinks, each unit of kink length costing beta*b
b = 4.0
kink = beta * b / kT
kink_sum = np.sum(np.exp(-kink * np.abs(np.arange(-60, 61))))
assert abs(kink_sum - 1 / np.tanh(kink / 2)) < 1e-10
rim_drop = kT / b * np.log(kink_sum)
N_ratio_entropy = (optimum(misfit, E_sub, beta - rim_drop)[1] / R0)**2
N_ratio_mixing = (optimum(0.9 * misfit, E_sub, beta)[1] / R0)**2
E_stiff = 0.75
N_ratio_stiff = (optimum(misfit, E_stiff, beta)[1] / R0)**2

# ---------- numbers for the text ----------
print(f"film biaxial modulus (rough)        {biaxial:.2f} eV/A^3")
print(f"misfit strain (rough)               {misfit:.2f}")
print(f"island height, two monolayers       {height:.1f} A")
print(f"substrate Young modulus (rough)     {E_sub:.2f} eV/A^3")
print(f"substrate Poisson ratio (rough)     {nu:.2f}")
print(f"rim width a                         {a:.1f} A")
print(f"rim energy beta (chosen)            {beta:.3f} eV/A")
print(f"area per In atom in one layer       {site_area:.1f} A^2")
print(f"temperature                         {T:.0f} K")
print(f"thermal energy kT                   {kT:.5f} eV")
print(f"coverage in islands                 {coverage:.3f} atoms per site")
print(f"film force tau                      {tau:.4f} eV/A")
print(f"elastic line energy Lam             {Lam:.5f} eV/A")
print(f"optimal radius R0                   {R0:.2f} A")
print(f"optimal diameter                    {2*R0/10:.2f} nm")
print(f"optimal atom number N0              {N0:.0f}")
print(f"N0 by direct quadrature             {N0_direct:.0f}")
print(f"energy gain W                       {W:.3f} eV")
print(f"W/kT                                {W/kT:.1f}")
print(f"curvature F''(N0), formula          {curv:.4e} eV")
print(f"curvature F''(N0), quadrature       {curv_direct:.4e} eV")
print(f"A: sigma, Gaussian formula          {sig0:.1f} atoms")
print(f"A: sigma, exact 400 islands         {sig_A:.1f} atoms")
print(f"A: relative width sigma/N0          {sig0/N0:.4f}")
print(f"A: diameter spread                  {R0*sig0/N0/10:.3f} nm")
print(f"A: skewness, exact                  {skew_A:.4f}")
print(f"A: skewness, formula                {2*np.sqrt(kT/W):.4f}")
print(f"A: largest shape error / peak       {shape_error:.4f}")
print(f"A: sigma exact at {T_low:.0f} K             {sig_low:.1f} atoms")
print(f"A: sigma exact at {T_high:.0f} K             {sig_high:.1f} atoms")
print(f"A: exponent of T between these      {exponent_A:.4f}")
print(f"A: sigma exact, mean size 0.7 N0    {sig_small:.1f} atoms")
print(f"A: sigma formula, mean size 0.7 N0  {sigma_formula(0.7, T):.1f} atoms")
print(f"A: barrier to dissolve an island    {barrier_A:.3f} eV")
print(f"A: the same barrier over kT         {barrier_A/kT:.1f}")
print(f"B: ln of peak density per site      {logc_B:.2f}")
print(f"B: parameter y                      {y_B:.4f}")
print(f"B: peak/N0, exact sum               {peak_B/N0:.4f}")
print(f"B: peak/N0, Lambert formula         {n_B:.4f}")
print(f"B: sigma, exact sum                 {sig_B:.1f} atoms")
print(f"B: sigma, formula                   {sigB_formula:.1f} atoms")
print(f"B: exponent of T at {T:.0f} K           {exponent_B:.4f}")
print(f"B: y at {T_cold:.0f} K (formal limit)        {y_cold:.4f}")
print(f"B: peak/N0 at {T_cold:.0f} K                 {peak_cold/N0:.4f}")
print(f"B: exponent of T at {T_cold:.0f} K           {exponent_cold:.4f}")
print(f"B: peak lost above, same density    {T_limit:.0f} K")
print(f"island spacing                      {spacing:.0f} A")
print(f"repulsion from all neighbours       {repulsion:.4f} eV")
print(f"size shift by repulsion / N0        {size_shift/N0:.4f}")
print(f"rim free energy drop by kinks       {rim_drop:.5f} eV/A")
print(f"N0 factor from rim entropy          {N_ratio_entropy:.3f}")
print(f"N0 factor, misfit 10% lower         {N_ratio_mixing:.2f}")
print(f"stiff-direction modulus (rough)     {E_stiff:.2f} eV/A^3")
print(f"N0 factor with stiff modulus        {N_ratio_stiff:.2f}")
print("all assertions hold")
```

Running it gives:

```
film biaxial modulus (rough)        0.50 eV/A^3
misfit strain (rough)               0.07
island height, two monolayers       6.0 A
substrate Young modulus (rough)     0.53 eV/A^3
substrate Poisson ratio (rough)     0.31
rim width a                         6.0 A
rim energy beta (chosen)            0.060 eV/A
area per In atom in one layer       16.0 A^2
temperature                         750 K
thermal energy kT                   0.06463 eV
coverage in islands                 0.020 atoms per site
film force tau                      0.2100 eV/A
elastic line energy Lam             0.07521 eV/A
optimal radius R0                   184.66 A
optimal diameter                    36.93 nm
optimal atom number N0              13391
N0 by direct quadrature             13314
energy gain W                       27.777 eV
W/kT                                429.8
curvature F''(N0), formula          3.8725e-08 eV
curvature F''(N0), quadrature       3.8862e-08 eV
A: sigma, Gaussian formula          1291.9 atoms
A: sigma, exact 400 islands         1288.0 atoms
A: relative width sigma/N0          0.0965
A: diameter spread                  1.781 nm
A: skewness, exact                  0.0960
A: skewness, formula                0.0965
A: largest shape error / peak       0.0239
A: sigma exact at 650 K             1199.3 atoms
A: sigma exact at 850 K             1370.9 atoms
A: exponent of T between these      0.4983
A: sigma exact, mean size 0.7 N0    1087.4 atoms
A: sigma formula, mean size 0.7 N0  1090.7 atoms
A: barrier to dissolve an island    4.497 eV
A: the same barrier over kT         69.6
B: ln of peak density per site      -21.18
B: parameter y                      0.1970
B: peak/N0, exact sum               0.8025
B: peak/N0, Lambert formula         0.8026
B: sigma, exact sum                 1162.0 atoms
B: sigma, formula                   1161.1 atoms
B: exponent of T at 750 K           0.3844
B: y at 75 K (formal limit)        0.0189
B: peak/N0 at 75 K                 0.9811
B: exponent of T at 75 K           0.4903
B: peak lost above, same density    2800 K
island spacing                      3273 A
repulsion from all neighbours       0.0708 eV
size shift by repulsion / N0        0.0102
rim free energy drop by kinks       0.00079 eV/A
N0 factor from rim entropy          0.936
N0 factor, misfit 10% lower         3.24
stiff-direction modulus (rough)     0.75 eV/A^3
N0 factor with stiff modulus        8.01
all assertions hold
```
